# The Einstein relations between $A$ and $B$, and Wien's law without stimulated emission

## What dimensions and symmetry fix

An atom has two levels $E_1<E_2$ with degeneracies $g_1$ and $g_2$, and $h\nu=E_2-E_1$. It sits in isotropic, unpolarized radiation in vacuum. The energy per unit volume in the frequency interval $d\nu$ is $\rho(\nu)\,d\nu$, so $\rho$ has the SI unit J m⁻³ Hz⁻¹ = J s m⁻³. Three processes connect the levels, each with a rate per atom in the initial level: absorption at the rate $B_{12}\rho$, stimulated emission at the rate $B_{21}\rho$, and spontaneous emission at the rate $A_{21}$. Here $\rho$ is taken at the transition frequency and is assumed to vary little across the width of the line.

Since $A_{21}$ and $B_{21}\rho$ are both rates, $A_{21}/B_{21}$ has the unit of $\rho$. The coefficients describe one atom and the vacuum around it, so they cannot depend on a temperature, and Boltzmann's constant $k$, which enters only through $kT$, is excluded. Suppose also that the strength of the coupling between atom and field cancels in the ratio. Then only $h$, $\nu$ and $c$ remain, and $A_{21}/B_{21}\propto h^{a}\nu^{b}c^{d}$. Only $h$ contains a mass, and the unit J s m⁻³ contains it once, so $a=1$. As $h$ has the unit J s, the factor $\nu^bc^d$ must have the unit m⁻³; the length gives $d=-3$, and the absence of time gives $b=3$:

$$\frac{A_{21}}{B_{21}}=\text{(pure number)}\times\frac{h\nu^3}{c^3}.$$

The ratio is one quantum of energy $h\nu$ times $\nu^2/c^3$, which has the unit of a number of field modes per volume and per frequency. The argument does not give the pure number, and it does not prove that the atom drops out, because dimensionless quantities such as the size of the atom divided by the wavelength could appear.

Symmetry fixes the form of the other relation. Suppose the field drives each pair of substates, one lower and one upper, equally fast in both directions, with a mean coefficient $b$ per pair. An atom in the lower level has $g_2$ final substates open to it and an atom in the upper level has $g_1$, so $B_{12}=g_2b$ and $B_{21}=g_1b$, and both $g_1B_{12}$ and $g_2B_{21}$ equal $g_1g_2b$. With the abbreviations $x=h\nu/kT$ and $K=8\pi h\nu^3/c^3$, the exact statements are

$$g_1B_{12}=g_2B_{21},\qquad \frac{A_{21}}{B_{21}}=K=\frac{8\pi h\nu^3}{c^3}.\tag{1}$$

The number $8\pi$ belongs to the convention that $\rho$ is counted per unit $\nu$. Per unit angular frequency, $\rho_\omega\,d\omega=\rho\,d\nu$ gives $\rho_\omega=\rho/2\pi$. The rate cannot depend on the convention, so $B^{(\omega)}=2\pi B$ and

$$\frac{A_{21}}{B^{(\omega)}_{21}}=\frac{K}{2\pi}=\frac{8\pi\,(2\pi\hbar)\,\omega^3}{2\pi\,(2\pi)^3c^3}=\frac{\hbar\omega^3}{\pi^2c^3}.$$

## First derivation: detailed balance with thermal radiation

### The thermal field

In a cubic box of side $L$ with periodic boundaries the wave vectors are $\mathbf k=2\pi\mathbf n/L$, with $\mathbf n$ a triple of integers, and $\nu=c|\mathbf k|/2\pi=c|\mathbf n|/L$. The modes below frequency $\nu$ are the integer points inside a sphere of radius $\nu L/c$. There is one point per unit volume of $\mathbf n$-space, so for a large radius their number approaches the volume of the sphere, and each point carries two transverse polarizations:

$$\mathcal N(\nu)=2\cdot\frac{4\pi}{3}\left(\frac{\nu L}{c}\right)^3,\qquad D(\nu)=\frac{1}{L^3}\frac{d\mathcal N}{d\nu}=\frac{8\pi\nu^2}{c^3}.$$

An explicit count of the lattice points in a spherical shell, made by the program printed after this text, gives 0.999864 times the integral of $L^3D$ over the shell.

Each mode is an oscillator with energies $nh\nu$ above its ground state. In equilibrium the probability of $n$ photons is $e^{-nx}/Z$, with the geometric series $Z=\sum_ne^{-nx}=1/(1-e^{-x})$. Because $dZ/dx=-\sum_nne^{-nx}$, the mean photon number is

$$\bar n=-\frac{d\ln Z}{dx}=\frac{e^{-x}}{1-e^{-x}}=\frac{1}{e^x-1}.$$

Modes per volume and frequency, times energy per photon, times photons per mode, is Planck's law:

$$\rho_P=D\,h\nu\,\bar n=\frac{K}{e^x-1}.\tag{2}$$

So $K=h\nu D$ is the value of $\rho$ when every mode holds one photon.

### The balance

Let $N_1$ and $N_2$ be the numbers of atoms in the two levels. The coupling to the field is taken to be weak, meaning that the levels are shifted and broadened by much less than $kT$ and $h\nu$. Each substate then has the Boltzmann weight of its unperturbed energy, all substates of a level are equally populated, and

$$\frac{N_2}{N_1}=\frac{g_2e^{-E_2/kT}}{g_1e^{-E_1/kT}}=\frac{g_2}{g_1}e^{-x}.\tag{3}$$

The principle of detailed balance states that in equilibrium every process runs as often as its reverse. Applied to the radiative transitions between this pair of levels it gives

$$N_1B_{12}\rho=N_2\,(A_{21}+B_{21}\rho).\tag{4}$$

For an atom with only two levels and no collisions, (4) says no more than that the populations are steady. With further levels, or with collisions, steadiness alone would allow a net flow up one path and down another, and (4) is then a separate assumption. Collecting the terms in $\rho$ gives $\rho\,(N_1B_{12}-N_2B_{21})=N_2A_{21}$. Dividing by $N_2$ and using (3),

$$\rho=\frac{A_{21}}{(g_1/g_2)B_{12}\,e^{x}-B_{21}}.\tag{5}$$

This is the field with which thermal atoms are in balance, and it must be the Planck field at every temperature. Write $y=e^x$, which runs over all values above 1 as $T$ runs over positive values at fixed $\nu$. Setting (5) equal to (2) and multiplying by both denominators,

$$A_{21}\,(y-1)=K\left[\frac{g_1}{g_2}B_{12}\,y-B_{21}\right].\tag{6}$$

Both sides are linear in $y$, with coefficients that do not depend on $T$. Their difference has the form $py+q$, and if it vanishes at two different values $y_1$ and $y_2$, subtraction gives $p\,(y_1-y_2)=0$, hence $p=0$ and then $q=0$. Here $q=-A_{21}+KB_{21}$ and $p=A_{21}-K(g_1/g_2)B_{12}$. The condition $q=0$ is $A_{21}/B_{21}=K$. Putting $A_{21}=KB_{21}$ into $p=0$ and cancelling $K$ gives $g_1B_{12}=g_2B_{21}$. Conversely, if (1) holds, the denominator of (5) is $B_{21}(e^x-1)$ and (5) becomes (2). Balance with Planck radiation at all temperatures therefore holds if and only if (1) holds, and balance at two temperatures is already enough. The program tests this by building the populations and the field from explicit sums, solving (4) for $B_{12}$ and $B_{21}$ at two temperatures, comparing with (1), and confirming (4) at a third temperature.

### The same argument with less input

The full Planck law is not needed. At high temperature each mode is a classical oscillator with mean energy $kT$, which gives the Rayleigh–Jeans law $\rho\to DkT=K/x$ as $x\to0$. This grows without bound. In (5), let $q'=(g_1/g_2)B_{12}-B_{21}$ be the value of the denominator at $x=0$. If $q'>0$, then $\rho$ tends to the finite value $A_{21}/q'$. If $q'<0$, the denominator passes through zero at a finite temperature and $\rho$ is negative above it. Only $q'=0$ is possible, which is the first relation. Then (5) reads $\rho=(A_{21}/B_{21})/(e^x-1)$, and since $e^x-1=x+O(x^2)$, it tends to $(A_{21}/B_{21})/x$. Comparison with $K/x$ gives the second relation, and (5) has become Planck's law. On this road Planck's law is an output, and the inputs are the classical limit, the Boltzmann ratio and the three processes.

### What the relations mean

From (1) and (2), $B_{21}\rho_P=A_{21}\bar n$. The total downward rate is $A_{21}(1+\bar n)$ and the upward rate is $(g_2/g_1)A_{21}\bar n$. Stimulated and spontaneous emission are equally fast when $\bar n=1$, that is $e^x=2$, at

$$T^*=\frac{h\nu}{k\ln2}.$$

Below $T^*$ spontaneous emission dominates, and above it stimulated emission does.

The balance is also stable. With $N=N_1+N_2$ fixed and the field held at (2),

$$\frac{dN_2}{dt}=(N-N_2)\frac{g_2}{g_1}A_{21}\bar n-N_2A_{21}(1+\bar n).$$

The coefficient of $N_2$ is $-A_{21}[1+\bar n+(g_2/g_1)\bar n]$, so any initial population relaxes exponentially to the steady state, where $N_2/N_1=(g_2/g_1)\,\bar n/(1+\bar n)$. Since $1+\bar n=e^x/(e^x-1)$, the ratio $\bar n/(1+\bar n)$ equals $e^{-x}$, and the atoms reach the Boltzmann ratio (3) with no help from collisions.

### Omitting stimulated emission

Set $B_{21}=0$ in (5):

$$\rho=\frac{g_2A_{21}}{g_1B_{12}}\,e^{-x}.\tag{7}$$

The balance fixes the temperature dependence $e^{-x}$ and leaves the prefactor open. The prefactor cannot be found by matching to Planck's law at all temperatures: with $B_{21}=0$ the condition $q=0$ reads $A_{21}=0$, and $p=0$ then gives $B_{12}=0$. It cannot be found from the classical limit either, because (7) stays finite as $x\to0$. Solving (4) for the $B_{12}$ that a Planck field would demand shows the failure in another way. With $B_{21}=0$,

$$B_{12}^{\rm needed}=\frac{N_2A_{21}}{N_1\rho_P}=\frac{g_2A_{21}}{g_1K}\,e^{-x}(e^x-1)=\frac{g_2A_{21}}{g_1K}\,(1-e^{-x}),$$

which depends on temperature, as a property of the atom must not. The factor $1-e^{-x}$ is the net absorption that remains after stimulated emission is subtracted: by (1) and (3), $N_1B_{12}-N_2B_{21}=N_1B_{12}(1-e^{-x})$.

As $x\to\infty$ the factor tends to 1. Matching (7) to Planck's law in that limit gives $g_2A_{21}/g_1B_{12}=K$, the same value that (1) gives, and (7) becomes

$$\rho_W=\frac{8\pi h\nu^3}{c^3}\,e^{-h\nu/kT}.\tag{8}$$

This is Wien's distribution law, which is a different statement from Wien's displacement law. Its relation to Planck's law is

$$\frac{\rho_W}{\rho_P}=e^{-x}(e^x-1)=1-e^{-x},$$

so $\rho_W$ lies below $\rho_P$ by the fraction $e^{-x}$ of $\rho_P$. At fixed $\nu$ and $T\to\infty$, $\rho_W$ saturates at $K$, one photon per mode, while $\rho_P$ grows as $K/x$. The expansion $1/(e^x-1)=\sum_{j\ge1}e^{-jx}$ shows that Wien's law is the first term of a series whose sum is Planck's law.

At fixed $T$ the spectra are proportional to $x^3e^{-x}$ and $x^3/(e^x-1)$. The derivative of the first is $x^2(3-x)e^{-x}$, which vanishes at $x=3$. The derivative of the second has the numerator $3x^2(e^x-1)-x^3e^x$; setting it to zero and dividing by $x^2e^x$ gives $x=3(1-e^{-x})$, with the root 2.82144. For the total energy, three integrations by parts give $\int_0^\infty x^3e^{-jx}dx=6/j^4$. Wien's integral is the $j=1$ term, 6, and Planck's is $6\sum_jj^{-4}=\pi^4/15$, which quadrature confirms as 6.49394. Their ratio is $6/6.49394=0.9239$: Wien's law misses 7.6% of the Planck energy density.

## Second derivation: the coefficients from the Schrödinger equation

This derivation uses no temperature. It computes each coefficient for a one-electron atom that is small compared with the wavelength. The electric field is then uniform over the atom, and the interaction is $H'=-\mathbf d\cdot\mathbf E$ with the dipole operator $\mathbf d=-e\mathbf r$. Lower substates are labelled $i$, upper substates $f$, $\mathbf d_{fi}=\langle f|\mathbf d|i\rangle$, $|\mathbf d_{fi}|^2=\sum_{j=x,y,z}|\langle f|d_j|i\rangle|^2$, and $\omega_0=2\pi\nu$.

### The $B$ coefficients from a classical field

Take one plane wave, $\mathbf E=\boldsymbol\epsilon E_0\cos(\omega t+\varphi)$, with a real unit vector $\boldsymbol\epsilon$. Write the state as $\sum_nc_n(t)e^{-iE_nt/\hbar}|n\rangle$. The Schrödinger equation, projected on $\langle f|$, gives $i\hbar\dot c_f=\sum_n\langle f|H'|n\rangle e^{i(E_f-E_n)t/\hbar}c_n$. To first order in $E_0$, the right side is evaluated with the initial values $c_i=1$ and all other amplitudes zero. Splitting the cosine into two exponentials,

$$\dot c_f=\frac{iE_0}{2\hbar}\,(\boldsymbol\epsilon\cdot\mathbf d_{fi})\left[e^{-i\varphi}e^{i\Delta t}+e^{i\varphi}e^{i\Sigma t}\right],\qquad\Delta=\omega_0-\omega,\quad\Sigma=\omega_0+\omega.$$

Integrating from 0 to $t$ with $\int_0^te^{i\Delta t'}dt'=(e^{i\Delta t}-1)/i\Delta$,

$$c_f(t)=\frac{E_0}{2\hbar}\,(\boldsymbol\epsilon\cdot\mathbf d_{fi})\left[e^{-i\varphi}\frac{e^{i\Delta t}-1}{\Delta}+e^{i\varphi}\frac{e^{i\Sigma t}-1}{\Sigma}\right].$$

The squared modulus of the bracket has three parts. The cross term carries $e^{\pm2i\varphi}$ and vanishes when averaged over the phase, which is random in incoherent light. The square of the second term is at most $4/\Sigma^2$; it does not grow with time and so yields no rate. The square of the first term is $F=4\sin^2(\Delta t/2)/\Delta^2$, because $|e^{i\theta}-1|^2=2-2\cos\theta=4\sin^2(\theta/2)$.

A broadband field is a sum of such waves with independent phases. Cross terms between different waves average to zero for the same reason, so probabilities add. The mean energy density of one wave is $u=\epsilon_0E_0^2/2$: the electric part is $\tfrac12\epsilon_0\langle E^2\rangle=\epsilon_0E_0^2/4$, and the magnetic part is equal to it because the magnetic amplitude is $E_0/c$ and $1/\mu_0c^2=\epsilon_0$. So $E_0^2=2u/\epsilon_0$, and the sum over waves replaces $u$ by $\rho\,d\nu'$. In isotropic unpolarized light $\boldsymbol\epsilon$ points equally in all directions. The average of $\epsilon_j\epsilon_l$ is unchanged by rotations, hence proportional to $\delta_{jl}$, and its trace is 1, so it equals $\delta_{jl}/3$ and $\langle|\boldsymbol\epsilon\cdot\mathbf d_{fi}|^2\rangle=|\mathbf d_{fi}|^2/3$. The probability is

$$P_{i\to f}(t)=\frac{1}{4\hbar^2}\cdot\frac{2}{\epsilon_0}\cdot\frac{|\mathbf d_{fi}|^2}{3}\int\rho(\nu')\,F\,d\nu'.$$

The function $F$ is concentrated in $|\Delta|\lesssim2\pi/t$. Once $t$ is long enough for $\rho$ to be constant over this range, $\rho$ comes out of the integral and the limits can be sent to infinity. With $s=\Delta t/2$ and $d\nu'=d\omega/2\pi$,

$$\int F\,d\nu'=\frac{1}{2\pi}\cdot t^2\cdot\frac{2}{t}\int_{-\infty}^{\infty}\frac{\sin^2s}{s^2}\,ds=\frac{t}{\pi}\cdot\pi=t.$$

The integral follows from one integration by parts, which turns it into $\int_{-\infty}^\infty(\sin2s)/s\,ds=2\int_0^\infty(\sin v)/v\,dv$. For the last one, $I(\lambda)=\int_0^\infty e^{-\lambda v}(\sin v)/v\,dv$ has $I'(\lambda)=-\int_0^\infty e^{-\lambda v}\sin v\,dv=-1/(1+\lambda^2)$ and $I(\infty)=0$, so $I(0)=\pi/2$. The probability grows linearly, at the rate

$$\frac{P_{i\to f}}{t}=\frac{|\mathbf d_{fi}|^2}{6\epsilon_0\hbar^2}\,\rho(\nu).\tag{9}$$

First order requires $P\ll1$, so (9) needs a window of times that are long compared with the inverse bandwidth of the light and short compared with the inverse rate. That window closes for intense monochromatic light, where the populations oscillate coherently and no constant rate exists.

For an atom that starts in $f$, the same steps hold with $\omega_0\to-\omega_0$. The two exponentials exchange roles, $F$ is unchanged, and $\mathbf d_{if}$ replaces $\mathbf d_{fi}$. Each component of $\mathbf d$ is Hermitian, so $\mathbf d_{if}=\mathbf d_{fi}^*$ and the downward rate equals the upward one. This is the symmetry supposed at the start, and it shows that stimulated emission is not optional: the same term of the Hamiltonian produces it and absorption. Summing over final substates and averaging over equally populated initial ones,

$$B_{12}=\frac{1}{g_1}\frac{S}{6\epsilon_0\hbar^2},\qquad B_{21}=\frac{1}{g_2}\frac{S}{6\epsilon_0\hbar^2},\qquad S=\sum_{i,f}|\mathbf d_{fi}|^2,\tag{10}$$

and $g_1B_{12}=g_2B_{21}$ follows at once.

When each level is a single angular-momentum multiplet, the average is unnecessary. Let $P_2=\sum_f|f\rangle\langle f|$. Then $\sum_f|\mathbf d_{fi}|^2=\langle i|Q|i\rangle$ with $Q=\sum_jd_jP_2d_j$. Rotations map the upper level into itself, so $P_2$ is invariant, and $Q$ has the form of a scalar product, so it commutes with all components of the angular momentum. The same holds for its restriction to the lower level. Commuting with $J_z$ makes it diagonal in $m$, with eigenvalues $q_m$. Commuting with $J_+$ gives $QJ_+|m\rangle=q_mJ_+|m\rangle$, so $q_{m+1}=q_m$. Every lower substate absorbs equally fast, and by the same argument every upper substate emits equally fast. The program tests this by quadrature for a p–d transition: the angular sum of $|\langle Y_{2m'}|\hat{\mathbf r}|Y_{1m}\rangle|^2$ is 0.666667 from each of the three p substates and 0.4 from each of the five d substates, and $3\times0.666667=5\times0.4=2$.

Detailed balance has given both Einstein relations and shown that omitting stimulated emission leads to Wien's law, once its prefactor is matched at $x\gg1$; the Schrödinger equation with a classical field has given the two $B$ coefficients. What remains is to compute $A_{21}$ from the quantized field, recover the second relation without thermodynamics, work through examples, and compare what the two derivations assume.
